# Barrier and Merz Field of a Film-Spanning Cylindrical Reverse Domain, part 2

A ferroelectric film of thickness \(d\) lies between ideal electrodes at \(z=0\) and \(z=d\), which supply any charge needed without a voltage drop. Its spontaneous polarization \(P_s\) along \(z\) is initially \(-P\). A source holds the voltage \(Ed\), and the field \(E>0\) favours \(+P\). The displacement is \(D=\varepsilon_0\varepsilon E+P_s\), with \(\varepsilon\) the relative permittivity; formulas are in SI units. When is a straight circular column of radius \(r\), running from electrode to electrode, the right nucleus for reversal, and can it switch a hafnium oxide film?

For a thin wall of constant energy \(\sigma\) per area, the free energy of the column at fixed voltage is

\[
U(r)=2\pi rd\,\sigma-2PE\,\pi r^2d. \tag{3}
\]

Its maximum lies at the critical radius

\[
r^*=\frac{\sigma}{2PE}, \tag{5}
\]

and the barrier is

\[
U^*=U(r^*)=\pi r^*\sigma d=\frac{\pi\sigma^2d}{2PE}. \tag{6}
\]

At temperature \(T\), the dominant factor in the nucleation rate follows Merz's law, with activation field \(E_a\):

\[
e^{-U^*/k_BT}=e^{-E_a/E},\qquad
E_a=\frac{\pi\sigma^2d}{2Pk_BT}. \tag{9}
\]

With \(M\) independent trials in a pulse, about one success is expected at

\[
E=\frac{E_a}{\ln M}. \tag{10}
\]

A diffuse wall is described by the reduced energy density

\[
\tfrac12|\nabla p|^2+\tfrac14(p^2-1)^2-fp, \tag{7}
\]

where \(p\) is the polarization in units of \(P\) and \(f\) the reduced field. At \(f=0\) the flat wall is \(p=\tanh(x/\sqrt2)\), with reduced energy \(\hat\sigma=2\sqrt2/3\). The diffuse/sharp ratios divide the energy of the critical droplet of (7) by the sharp-wall value \(\pi\hat\sigma^2/(2f)\).

The computed values also list two earlier tests. The apparent activation field, read from the slope of the log nucleation rate against \(1/E\), should be \(E_a+\tfrac32E\). The half-switching time of a large film, at constant wall speed, should have the slope \(E_a/3\).

The example has \(d=10\) nm, \(P=20\) µC/cm², \(\sigma=40\) mJ/m², \(\varepsilon=30\), \(E=1\) MV/cm and \(T=300\) K.

### Bulging of the column

So far the column has been allowed to change its radius but not its shape. The straight column is the mountain pass between the two states if its energy falls along one direction, that of uniform growth, and rises along the others. A liquid thread is unstable to bulging because this can reduce its surface. The wall of a ferroelectric column has the same tendency, but a tilted wall carries bound charge, which opposes it.

Let the radius vary along the film as

\[
R(z)=r^*+\delta\cos kz,\qquad k=\frac{\pi}{d}, \tag{19}
\]

with small \(\delta\). This is the longest wave that meets both electrodes at a right angle, the natural condition for a wall free to slide along them. The lateral area is \(\int2\pi R\sqrt{1+R'^2}\,dz\), and to second order the integrand is \(2\pi(R+\tfrac12r^*R'^2)\). The average of \(\cos kz\) over the film is zero, and those of \(\cos^2kz\) and \(\sin^2kz\) are \(\tfrac12\). The second-order wall energy per length is therefore \(\tfrac12\pi\sigma r^*k^2\delta^2\). The field term \(-2PE\,\pi R^2\) contributes \(-\pi PE\,\delta^2\). Their sum is

\[
\frac{\pi\delta^2}{2}\left(\sigma r^*k^2-2PE\right)
=\frac{\pi\delta^2}{2}\left(\sigma r^*k^2-\frac{\sigma}{r^*}\right), \tag{20}
\]

which is negative when \(kr^*<1\), that is, for \(d>\pi r^*\).

Now the charge. The polarization is \(+P\) inside the wall and \(-P\) outside, so the wall carries the bound charge \(2Pn_z\) per area, where \(n_z\) is the \(z\)-component of its outward normal. For a small tilt \(n_z=-R'=\delta k\sin kz\). The charge density is thus

\[
s=s_0\sin kz,\qquad s_0=2Pk\delta. \tag{21}
\]

The charge is of first order in \(\delta\) and its energy of second order, so its potential may be computed on the unperturbed cylinder. Write this potential as \(\phi=g(r)\sin kz\), which vanishes on both electrodes as it must. With an isotropic permittivity, Laplace's equation becomes \(g''+g'/r-k^2g=0\). Its solutions are the modified Bessel functions \(I_0(kr)\), regular on the axis, and \(K_0(kr)\), which decays outward. A continuous potential is

\[
g=C\,I_0(kr)K_0(kr^*)\ \ (r<r^*),\qquad
g=C\,I_0(kr^*)K_0(kr)\ \ (r>r^*).
\]

The jump of the normal displacement equals the charge. With \(x=kr^*\),

\[
\varepsilon_0\varepsilon\,Ck\left[I_0'(x)K_0(x)-I_0(x)K_0'(x)\right]=s_0 .
\]

The bracket equals \(1/x\). Indeed, both functions obey \((xu')'=xu\), so the derivative of \(x(I_0'K_0-I_0K_0')\) is \(xI_0K_0-I_0xK_0=0\), and this product is constant. For \(x\to0\) one has \(I_0\to1\), \(xI_0'K_0\to0\) and \(xK_0'\to-1\), so the constant is 1. Hence \(C=s_0r^*/(\varepsilon_0\varepsilon)\), and the potential at the wall has amplitude \(s_0r^*I_0(x)K_0(x)/(\varepsilon_0\varepsilon)\).

The energy of the charge is half the integral of \(s\phi\) over the wall. The circumference contributes \(2\pi r^*\), and the average of \(\sin^2kz\) another factor \(\tfrac12\), so per length

\[
\frac12\,2\pi r^*\,\frac12\,\frac{s_0^2r^*I_0K_0}{\varepsilon_0\varepsilon}
=\frac{\pi\delta^2}{2}\,\frac{4P^2k^2r^{*2}}{\varepsilon_0\varepsilon}I_0(kr^*)K_0(kr^*).
\]

Together with (20), the change of energy per length is \(\tfrac12\pi\delta^2B(k)\), with

\[
B(k)=\sigma r^*k^2-\frac{\sigma}{r^*}+\frac{4P^2k^2r^{*2}}{\varepsilon_0\varepsilon}I_0(kr^*)K_0(kr^*). \tag{22}
\]

If \(B(\pi/d)>0\), shorter waves are stable too. Their wall term is larger. For the charge term, use the fact that the electrostatic energy is the maximum of \(\int s\phi\,dA-\tfrac12\varepsilon_0\varepsilon\int|\nabla\phi|^2d^3r\) over trial potentials. Take \(\phi=k^{-1}h(r)\sin kz\). The first integral then does not depend on \(k\) when taken per length, since \(s_0\propto k\), while the second contains \(h'^2/k^2+h^2\) and falls with \(k\). The maximum over \(h\) therefore rises with \(k\).

Deformations that vary as \(\cos m\theta\) around the column, with \(m\ge1\), are no danger either. The extra wall length contributes \(\sigma m^2/r^*\) to the bracket, which becomes \(\sigma r^*k^2+\sigma(m^2-1)/r^*\) plus a charge term that cannot be negative. It vanishes for \(m=1\), \(k=0\), a sideways shift of the whole column.

Thus, when \(B(\pi/d)>0\), uniform growth is the one unstable direction, and the straight column is a true pass. This is a local statement; it does not exclude a lower pass of a quite different shape. When \(B(\pi/d)<0\), the energy also falls along the bulge, and a path can go round the column at lower energy. The family of straight columns remains a possible path in the model, so \(U^*\) is then an upper bound on the lowest barrier. Proportionality to \(d\) is no longer justified there.

### Walls of two kinds

In a crystal the wall energy depends on orientation. Consider a rectangular column with sides \(a\) and \(b\), where the walls along \(b\) have energy \(\sigma_1\) and those along \(a\) have energy \(\sigma_2\). Its energy is

\[
U(a,b)=2d(\sigma_1b+\sigma_2a)-2PE\,abd. \tag{23}
\]

Setting both derivatives to zero gives \(b=\sigma_2/(PE)\) and \(a=\sigma_1/(PE)\). The wall term is then \(4\sigma_1\sigma_2d/(PE)\), the field term is half as large, and

\[
U^*_{\rm rect}=\frac{2\sigma_1\sigma_2d}{PE}. \tag{24}
\]

The stationary point is a saddle, since \(U\) has no second derivative in \(a\) or \(b\) alone and a non-zero mixed one. The barrier is still proportional to \(d/E\), so the form of Merz's law survives; the square \(\sigma^2\) is replaced by a product. For \(\sigma_1=\sigma_2\) the result is \(4/\pi\) times that of the circle, because a square has more wall than a circle of equal area.

### A hafnium oxide film of 10 nm

Take rough values typical of ferroelectric HfO₂: \(d=10\) nm, \(P=20\) µC/cm², \(\sigma=40\) mJ/m², \(\varepsilon=30\), \(E=1\) MV/cm and \(T=300\) K. In SI units \(P=0.20\) C/m² and \(E=10^8\) V/m, so

\[
r^*=\frac{0.040}{2(0.20)(10^8)}\ \text{m}=1.0\ \text{nm},
\]
\[
U^*=\pi(10^{-9})(0.040)(10^{-8})\ \text{J}=1.257\times10^{-18}\ \text{J}=7.84\ \text{eV}.
\]

With \(k_BT=0.02585\) eV, the barrier is \(303\,k_BT\), and the activation field is \(E_a=303\) MV/cm. At the same wall energy, polarization and temperature, films of 5 nm and 15 nm have \(E_a=152\) and 455 MV/cm.

The column is stable against bulging at 10 nm. The first two terms of (22) add up to \(-3.6\times10^7\) J/m³, and the bound charge contributes \(+8.1\times10^7\) J/m³. The sum changes sign at \(d\approx17\) nm. For this field and these parameters, the column is thus a true pass below about 17 nm. The field matters too: at 10 nm the sum in (22) becomes negative above about 1.4 MV/cm. These are limits of local stability only. The half-spheroid described below, with the images in the second electrode included, already gives a slightly lower pass above about 15 nm at 1 MV/cm (12.1 against 12.5 eV at 16 nm) and from about 1.3 MV/cm at 10 nm. The linear thickness law and the Merz law of the straight column should not be carried beyond those values.

Can such a column switch a square capacitor of side 100 nm in a pulse of 1 µs? Allow one nucleation site per lattice cell of edge 0.5 nm, and \(10^{13}\) attempts per second at each site. There are \((100/0.5)^2=4\times10^4\) sites, and the number of trials is

\[
M=(4\times10^4)(10^{13})(10^{-6})=4\times10^{11},\qquad \ln M=26.7.
\]

The largest barrier that can be crossed about once in the pulse is \(26.7\times0.02585\) eV \(=0.69\) eV. The calculated barrier is eleven times higher. The formal waiting time is of order \(10^{114}\) s, which means that this process does not occur. The uncertainty of the attempt frequency is of no consequence here, since a factor of 1000 changes \(\ln M\) by 7.

One may ask what would bring the value of formula (6) down to 0.69 eV if one quantity is changed and the others are held fixed:

- The field would have to be \(303/26.7=11.4\) MV/cm, above a rough breakdown field of 5 MV/cm. The critical radius would be 0.09 nm.
- The wall energy would have to be \(40\sqrt{0.691/7.843}=11.9\) mJ/m². The critical radius would be 0.30 nm.
- The thickness would have to be \(10\times0.691/7.843=0.88\) nm, less than two lattice cells.

In the first two cases the critical radius is smaller than a lattice cell, and in the third the film is too thin for a bulk wall energy to have a clear meaning. Each of these three changes, made alone, thus brings the formula to the allowed barrier only where its own assumptions have failed. In the first two cases \(B(\pi/d)\) is also negative, so that (6) is only an upper bound.

A shorter nucleus can then be cheaper. Take half of a long spheroid, with radius \(r\) and length \(l\), standing on one electrode. With \(q=\sqrt{1-r^2/l^2}\), its wall area is \(\pi r^2[1+(l/rq)\arcsin q]\) and its volume \(2\pi r^2l/3\). The ideal electrode acts as a mirror that completes the spheroid, so the bound charge costs \(2P^2N/(\varepsilon_0\varepsilon)\) per volume, where \(N=(1-q^2)(\operatorname{artanh}q-q)/q^3\) is the depolarizing factor. At 3 MV/cm the pass lies at \(r=0.72\) nm and \(l=2.4\) nm, with a barrier of 0.72 eV, against 2.6 eV for the column. At 1 MV/cm the critical half-spheroid would be 15 nm long and does not fit in the film. The column is therefore a guide to the low fields of this example and not to fields of several MV/cm.

### How large are the neglected effects?

**Wall width.** Let the wall profile be \(\tanh(x/w)\) with a rough half-width \(w=0.3\) nm. In the reduced model of the first half, the half-width is \(\sqrt2\) and the critical radius \(\hat\sigma/(2f)\). Equal ratios of radius to width require

\[
\frac{\hat\sigma}{2f}=\sqrt2\,\frac{r^*}{w}=4.71,\qquad f=\frac{0.943}{2(4.71)}=0.100 .
\]

At this reduced field the computed droplet has 0.948 of the sharp-wall barrier. The correction is about 5% of \(U^*\), within that model. It grows quickly with the field, since \(f\) is proportional to \(E\): the ratio is 0.61 at 2.5 MV/cm (\(f=0.25\)) and 0.41 at 3 MV/cm (\(f=0.30\)), and the metastable state of (7) disappears at \(f=2/(3\sqrt3)=0.385\), about 3.8 MV/cm. Sharp-wall barriers quoted at such fields are rough guides only.

**Anisotropy.** If one pair of walls keeps 40 mJ/m² and the other has 20 mJ/m², (24) gives 5.0 eV for a rectangular column.

**Temperature.** At 358 K, with \(\sigma\) and \(P\) held fixed, \(E_a\) falls by the factor \(300/358\) to 254 MV/cm. Any softening of \(\sigma\) or \(P\) on heating is left out of this figure.

**Incomplete screening.** A real electrode screens over a finite distance. Describe each electrode by a length \(\lambda\) such that a displacement \(D\) causes the voltage drop \(\lambda D/\varepsilon_0\). Before nucleation the film has polarization \(-P\) and an unknown field \(E_f\), so \(D=\varepsilon_0\varepsilon E_f-P\). The total voltage is still \(Ed\):

\[
Ed=E_fd+\frac{2\lambda}{\varepsilon_0}\left(\varepsilon_0\varepsilon E_f-P\right)
\quad\Rightarrow\quad
E_f=\frac{Ed+2\lambda P/\varepsilon_0}{d+2\lambda\varepsilon}. \tag{25}
\]

The polarization term has the sign of \(E\). The depolarizing field opposes the initial polarization and therefore helps to reverse it. For \(\lambda=0.05\) nm, a rough value, the applied voltage is 1.0 V and the polarization term 2.26 V. The denominator is \(10+3=13\) nm, and

\[
E_f=\frac{3.26\ \text{V}}{13\ \text{nm}}=2.5\ \text{MV/cm}.
\]

The field in the film before nucleation is thus 2.5 times the nominal 1 MV/cm. At zero voltage this \(\lambda\) leaves a depolarizing field of \(2.26/13\) V/nm \(=1.7\) MV/cm, above typical coercive fields, so the value represents a poorly screening electrode. It does not follow that the barrier is (6) with \(E_f\) in place of \(E\), because the ends of the new column are no longer fully compensated either. At fixed voltage, a small change \(d\mathbf P_s\) of the spontaneous polarization changes the free energy by \(-\int\mathbf E_{\rm loc}\cdot d\mathbf P_s\,d^3r\), where \(\mathbf E_{\rm loc}\) is the field in the film. As the polarization of the column is raised from \(-P\) to \(+P\), this field is \(E_f\) plus a part proportional to the change already made. Integration gives \(-2PE_f\,\pi r^2d\) plus the self-energy of the added polarization charge. That self-energy is the field energy which this charge sets up in the film and the screening layers with the source voltage at zero, and it cannot be negative. Dropping it lowers \(U(r)\) at every \(r\), and so lowers the maximum. For a straight circular column,

\[
U^*\ge\frac{\pi\sigma^2d}{2PE_f}=\frac{7.84}{2.507}\ \text{eV}=3.1\ \text{eV}. \tag{26}
\]

This is a lower bound within the sharp-wall model and not an estimate of the barrier. It exceeds the allowed 0.69 eV by a factor of 4.5. Its critical radius, 0.40 nm, is below a lattice cell, and with the diffuse wall of (7) the same bound drops to about 1.9 eV, which is still too high. The same reasoning applied to the rectangular column gives a bound of \(4.99/2.507=2.0\) eV, again too high. Both bounds hold for straight columns only. The film field of 2.5 MV/cm lies above the 1.4 MV/cm up to which the fully screened column is stable against bulging, so a shorter nucleus may be cheaper here. Since \(E_f\) is not proportional to \(E\), incomplete screening also takes away the derivation of a pure \(1/E\) law and of strict proportionality to \(d\).

### The model beside real films

Ferroelectric HfO₂ films are commonly about 10 nm thick, with remanent polarizations of the order of 10 to 30 µC/cm² and coercive fields of the order of 1 MV/cm. The thickness, polarization and field chosen here lie in that range. The wall energy is the least certain input: it differs strongly between types of wall, and it enters squared. Real films do switch at fields of a few MV/cm in times far below a second, which the ideal column cannot do with the parameters used here. This does not rule out every nucleus in a film without defects: near 3 MV/cm the short half-spheroid described above has a barrier close to the allowed one, within the sharp-wall model, which is already strained at that field. The assumption of full screening fails in devices, and for the example this could lower the barrier from 7.8 eV to no less than 3.1 eV for a circular column with a sharp wall, or about 1.9 eV with the diffuse wall of (7). The assumption of a uniform film without defects fails as well, since these films are usually polycrystalline, with grain boundaries and charged defects. The present calculation does not say how far such sites lower the barrier; it says only how low the barrier must become for the pulse considered above. This is about 0.7 eV for nuclei that can form in every lattice cell, and less for defects, which offer fewer sites: a single site with the same attempt frequency has \(M=10^7\) trials, which allows only 0.42 eV. That switching starts at defects is a plausible conjecture here and not a result.

The thickness dependence calls for the same caution. In many ferroelectric films the coercive field rises as the film is made thinner, whereas (10) predicts a required field that falls in proportion to \(d\). An activation field that grows linearly with thickness, at fixed temperature and with \(\sigma\) and \(P\) unchanged, would be consistent with a spanning column. It would not prove one, since \(\sigma\), \(P\) and the screening may themselves vary with thickness. A magnitude check is also available: \(E_a\), \(P\), \(d\) and \(T\) give \(\sigma\) through (9), and \(\sigma\) gives \(r^*\) through (5). If that radius is smaller than a lattice cell at the fields used, the fit has left the range of the model, however straight the Merz plot may be. The numerical output below lists the input values and the main results of this section; the half-spheroid barriers, the field limits of 1.3 and 1.4 MV/cm and the diffuse-wall ratios above 1 MV/cm follow from the models given above and are not listed there.

## Computed values

```
INPUTS (rough typical values, HfO2 film)
thickness d = 10.0 nm
polarization P = 20.0 uC/cm2
wall energy sigma = 40.0 mJ/m2
field E = 1.00 MV/cm
temperature T = 300 K
relative permittivity = 30
wall half-width = 0.30 nm
lattice cell edge = 0.50 nm
breakdown field = 5.0 MV/cm
screening length per electrode = 0.05 nm
capacitor side = 100 nm
attempt frequency = 1.0e+13 Hz
pulse length = 1.0 us
MAIN RESULTS
critical radius r* = 1.000 nm
barrier U* = 1.2566e-18 J = 7.843 eV
thermal energy kB T = 0.02585 eV
U*/(kB T) = 303.4
activation field Ea = 303.4 MV/cm
Ea at d = 5 nm: 151.7 MV/cm
Ea at d = 10 nm: 303.4 MV/cm
Ea at d = 15 nm: 455.1 MV/cm
TESTS OF THE MODEL
diffuse/sharp barrier, reduced field 0.04: 0.9918
diffuse/sharp barrier, reduced field 0.08: 0.9672
rate test: wall energy = 8.0 mJ/m2
rate test: Ea = 12.136 MV/cm
rate test: apparent Ea = 13.636 MV/cm
rate test: (apparent Ea - Ea)/E = 1.5003
switching-time slope / Ea = 0.3333
SWITCHING WITHIN THE PULSE
nucleation sites = 40000
ln(sites x attempts) = 26.71
largest allowed barrier = 0.691 eV
log10(waiting time / s) = 114.2
field needed = 11.36 MV/cm
r* at that field = 0.088 nm
or wall energy needed = 11.87 mJ/m2
r* at that wall energy = 0.297 nm
or thickness needed = 0.881 nm
NEGLECTED EFFECTS
reduced field of the example = 0.1000
diffuse/sharp barrier, example = 0.9481
second wall energy, rectangle = 20.0 mJ/m2
rectangular-column barrier = 4.993 eV
Ea at 358 K = 254.2 MV/cm
film field, incomplete screening = 2.507 MV/cm
barrier floor, that field = 3.129 eV
bulge: surface and field term = -3.605e+07 J/m3
bulge: bound-charge term = 8.105e+07 J/m3
column stable to bulging below d = 16.80 nm
```
